# Acoustic and Ionized-Impurity Mobility: Testing Matthiessen's Rule: a program that tests the result

```python
"""
Combined mobility of nondegenerate electrons with acoustic-phonon time
tau_L = A*x**(-1/2) and ionized-impurity time tau_I = B*x**(3/2), x = E/kT:
  mu = mu_L*(1 + X^2*(Ci(X)*cos(X) + (Si(X)-pi/2)*sin(X))),
  X^2 = 6*mu_L/mu_I.
mu_L and mu_I are the mobilities with only one mechanism present.
Matthiessen's rule is 1/mu = 1/mu_L + 1/mu_I.
The example is a rough model of n-type germanium at 77 K. SI units are used
internally; mobilities are printed in cm2/Vs and densities in cm^-3.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import sici, spherical_jn, spherical_yn

pi = np.pi

# Energy quadrature with x = t^2, which removes square-root endpoints.
nodes, node_weights = np.polynomial.legendre.leggauss(1000)
t = 3.75 * (nodes + 1)
x = t**2
dx = 3.75 * node_weights * 2 * t
transport_weight = 4 / (3 * np.sqrt(pi)) * x**1.5 * np.exp(-x) * dx


def average(values):
    return np.sum(transport_weight * values)


def closed_ratio(X):
    """mu/mu_L from sine and cosine integrals."""
    Si, Ci = sici(X)
    return 1 + X**2 * (Ci * np.cos(X) + (Si - pi / 2) * np.sin(X))


def direct_ratio(r):
    """mu/mu_L by averaging the summed rates; r = mu_L/mu_I."""
    tau_l = x**-0.5 / average(x**-0.5)
    tau_i = x**1.5 / average(x**1.5) / r
    return average(1 / (1 / tau_l + 1 / tau_i))


def matthiessen(mu_1, mu_2):
    return 1 / (1 / mu_1 + 1 / mu_2)


# Closed formula against the average of summed rates.
for r in [0.01, 0.1, 0.5, 1, 3, 10, 100]:
    assert abs(closed_ratio(np.sqrt(6 * r)) / direct_ratio(r) - 1) < 1e-8

# Complex exponential integral against real quadrature and Ci, Si.
for X in [0.3, 1.0, np.sqrt(6), 5.0]:
    G = quad(lambda y: y * np.exp(-y) / (y*y + X*X), 0, np.inf)[0]
    E1 = complex(mp.e1(mp.mpc(0, X)))
    Si, Ci = sici(X)
    assert abs((np.exp(1j * X) * E1).real - G) < 1e-8
    assert abs(E1 - (-Ci + 1j * (Si - pi / 2))) < 1e-10

# Boltzmann mobility from a Cartesian velocity sum, w^2 = E/kT.
w = (np.arange(100) + 0.5) * 0.065
wx, wy, wz = np.meshgrid(w, w, w, indexing="ij", sparse=True)
w2 = wx**2 + wy**2 + wz**2
boltzmann = np.exp(-w2)
tau_grid = w2**1.5 / (w2**2 + 6)
mean_3d = 2 * np.sum(wx**2 * tau_grid * boltzmann) / np.sum(boltzmann)
mean_lattice = 4 / (3 * np.sqrt(pi))
equal_ratio = closed_ratio(np.sqrt(6))
assert abs(mean_3d / mean_lattice / equal_ratio - 1) < 1e-3

# Matthiessen's rule is an upper bound for arbitrary positive times.
rng = np.random.default_rng(4)
for trial in range(200):
    p, q = rng.uniform(-1, 2, 2)
    time_1 = x**p * np.exp(rng.normal())
    time_2 = x**q * np.exp(rng.normal()) * (1 + 0.5 * np.sin(3 * x))
    combined = average(time_1 * time_2 / (time_1 + time_2))
    bound = matthiessen(average(time_1), average(time_2))
    assert combined <= bound * (1 + 1e-10)
same_shape = average(1 / (1 / x + 1 / (2 * x)))
assert abs(same_shape / matthiessen(average(x), average(2*x)) - 1) < 1e-10


def rule_ratio(r):
    """True mobility divided by Matthiessen mobility."""
    return (1 + r) * closed_ratio(np.sqrt(6 * r))


# Location of the largest deviation and the two limiting laws.
extremum = minimize_scalar(lambda z: rule_ratio(np.exp(z)),
                           bounds=(-4, 4), method="bounded",
                           options={"xatol": 1e-9})
r_worst = np.exp(extremum.x)
r_grid = np.geomspace(1e-3, 1e3, 241)
direct_grid = np.array([(1 + r) * direct_ratio(r) for r in r_grid])
assert direct_grid.min() >= extremum.fun - 1e-8
assert direct_grid.min() - extremum.fun < 1e-3
r = 1e-5
small_law = r * (1 + 6 * np.euler_gamma + 3 * np.log(6 * r))
assert abs(((1 + r) * direct_ratio(r) - 1) / small_law - 1) < 0.01
r = 1e3
assert abs(((1 + r) * direct_ratio(r) - 1) * r + 7 / 3) < 0.03

# Rough model inputs for n-type germanium.
T = 77.0
mass = 0.12 * const.m_e
mass_long, mass_trans = 1.6 * const.m_e, 0.08 * const.m_e
valleys = 4
eps_rel = 16.0
mu_L = 3.5
donor_energy = 0.012 * const.e
optical_energy = 0.037 * const.e
kT = const.k * T
eps = eps_rel * const.epsilon_0
bohr = 4 * pi * eps * const.hbar**2 / (mass * const.e**2)


def wave_number(energy_x):
    return np.sqrt(2 * mass * energy_x * kT) / const.hbar


def debye_length(n):
    return np.sqrt(eps * kT / (const.e**2 * n))


def coulomb_log(b):
    b = np.asarray(b, dtype=float)
    series = b**2 / 2 - 2 * b**3 / 3 + 3 * b**4 / 4
    return np.where(b < 1e-3, series, np.log1p(b) - b / (1 + b))


def impurity_rate(n, frozen):
    """Born rate for n ionized donors and n screening electrons."""
    k = wave_number(x)
    k_log = wave_number(3.0) if frozen else k
    L = coulomb_log(4 * k_log**2 * debye_length(n)**2)
    return n * const.hbar * k / mass * 2 * pi * L / (bohr**2 * k**4)


def mobility(rate):
    return const.e / mass * average(1 / rate)


A_time = mu_L * mass / const.e * 3 * np.sqrt(pi) / 4
lattice_rate = np.sqrt(x) / A_time
assert abs(mobility(lattice_rate) / mu_L - 1) < 1e-10
N_ion = brentq(lambda n: mobility(impurity_rate(n, True)) - mu_L,
               1e20, 1e23)
for n in [N_ion / 10, N_ion, 5 * N_ion]:
    rate_i = impurity_rate(n, True)
    X = np.sqrt(6 * mu_L / mobility(rate_i))
    direct = mobility(lattice_rate + rate_i)
    assert abs(direct / (mu_L * closed_ratio(X)) - 1) < 1e-8
frozen_rate = impurity_rate(N_ion, True)
mu_I = mobility(frozen_rate)
mu = mobility(lattice_rate + frozen_rate)
mu_rule = matthiessen(mu_L, mu_I)
B_time = 1 / np.mean(frozen_rate * x**1.5)

# Energy-dependent Coulomb logarithm.
full_rate = impurity_rate(N_ion, False)
mu_I_full = mobility(full_rate)
mu_full = mobility(lattice_rate + full_rate)


def transfer_cross_section(gamma, s):
    """k^2*sigma_transfer for potential -2*gamma*exp(-rho/s)/rho.

    rho = k*r; renormalized Numerov propagation of all partial waves.
    """
    h = 0.01
    last = int(20 * s / h)
    ell = np.arange(int(10 * s) + 12)
    barrier = ell * (ell + 1.0)

    def numerov_term(j):
        rho = j * h
        pot = 2 * gamma * np.exp(-rho / s) / rho
        return h*h / 12 * (barrier / rho**2 - 1 - pot)

    inverse = np.zeros(len(ell))
    for j in range(1, last + 1):
        term = numerov_term(j)
        step = (2 + 10 * term) / (1 - term) - inverse
        inverse = np.where(j > ell, 1 / step, 0.0)
    ratio = step * (1 - term) / (1 - numerov_term(last + 1))
    r0, r1 = last * h, (last + 1) * h
    J0, J1 = r0 * spherical_jn(ell, r0), r1 * spherical_jn(ell, r1)
    Y0, Y1 = r0 * spherical_yn(ell, r0), r1 * spherical_yn(ell, r1)
    phase = np.arctan((J1 - ratio * J0) / (Y1 - ratio * Y0))
    return 4*pi * np.sum((ell[:-1] + 1) * np.sin(np.diff(phase))**2)


# Weak scattering must reproduce the Born transfer cross-section.
weak, reach = 0.02, 5.0
weak_exact = 0.5 * (transfer_cross_section(weak, reach)
                    + transfer_cross_section(-weak, reach))
weak_born = 2 * pi * weak**2 * coulomb_log(4 * reach**2)
assert abs(weak_exact / weak_born - 1) < 0.01
born_check = []
for energy_x in [2.0, 3.0]:
    k = wave_number(energy_x)
    gamma, reach = 1 / (k * bohr), k * debye_length(N_ion)
    born = 2 * pi * gamma**2 * coulomb_log(4 * reach**2)
    born_check.append((energy_x, k * bohr,
                       transfer_cross_section(gamma, reach) / born))

# Ellipsoidal valley: directional momentum-loss rates for a trial displacement
# proportional to the velocity component. They give lower bounds on mobility.
u_nodes, u_weights = np.polynomial.legendre.leggauss(80)
u = 0.5 * (u_nodes + 1)
du = 0.5 * u_weights


def valley_rates(n, m_l, m_t):
    E = x * kT
    m_dos = (m_l * m_t**2)**(1 / 3)
    dos = m_dos**1.5 * np.sqrt(2 * E) / (2 * pi**2 * const.hbar**3)
    m_u = m_l * u**2 + m_t * (1 - u**2)
    b = 8 * E[:, None] * m_u * debye_length(n)**2 / const.hbar**2
    kernel = coulomb_log(b) / b**2 * debye_length(n)**4
    front = 2*pi / const.hbar * n * dos * (const.e**2 / eps)**2 * 6
    return (front * (kernel @ (du * u**2)),
            front * (kernel @ (du * (1 - u**2) / 2)))


for rate in valley_rates(N_ion, mass, mass):
    assert np.max(np.abs(rate / full_rate - 1)) < 1e-6

# Random sphere pairs test the reduction to one angular integral.
points = rng.normal(size=(2, 600000, 3))
points /= np.linalg.norm(points, axis=2)[:, :, None]
chord2 = (points[0] - points[1])**2 / 4
stretch = np.array([1.0, 1.0, 20.0])
denominator = (chord2 @ stretch + 1)**2
c_u = 1 + 19 * u**2
for axis, projection in [(2, u**2), (0, (1 - u**2) / 2)]:
    sampled = np.mean(chord2[:, axis] / denominator)
    reduced = np.sum(du * projection * coulomb_log(c_u) / c_u**2)
    assert abs(sampled / reduced - 1) < 0.01

rate_l, rate_t = valley_rates(N_ion, mass_long, mass_trans)
mass_cond = 3 / (1 / mass_long + 2 / mass_trans)
valley_lattice = lattice_rate * mass / mass_cond


def valley_mobility(r_l, r_t):
    return const.e / 3 * (average(1 / r_l) / mass_long
                          + 2 * average(1 / r_t) / mass_trans)


mu_L_valley = valley_mobility(valley_lattice, valley_lattice)
assert abs(mu_L_valley / mu_L - 1) < 1e-10
mu_I_valley = valley_mobility(rate_l, rate_t)
mu_valley = valley_mobility(valley_lattice + rate_l,
                            valley_lattice + rate_t)

# Fermi statistics at fixed scattering rates.
mass_dos = (mass_long * mass_trans**2)**(1 / 3)
N_c = 2 * valleys * (mass_dos * kT / (2 * pi * const.hbar**2))**1.5


def occupation(eta):
    return 1 / (np.exp(x - eta) + 1)


def filling(eta):
    return 2 / np.sqrt(pi) * np.sum(dx * np.sqrt(x) * occupation(eta))


eta = brentq(lambda z: filling(z) - N_ion / N_c, -30, 10)
f = occupation(eta)
tau_total = 1 / (lattice_rate + frozen_rate)
mu_fermi = (const.e / mass * 2 / 3
            * np.sum(dx * x**1.5 * tau_total * f * (1 - f))
            / np.sum(dx * np.sqrt(x) * f))

# Donor freeze-out and neutral scattering at the s-wave limit. Only the donor
# ground level is counted; excited donor levels would lower the ionized fraction.
N_neutral = 2 * N_ion**2 / N_c * np.exp(donor_energy / kT)
neutral_rate = N_neutral * const.hbar / mass * 4 * pi / wave_number(x)
mu_neutral = mobility(lattice_rate + frozen_rate + neutral_rate)

# Mobility share above the optical-phonon emission threshold.
threshold = optical_energy / kT
optical_share = quad(lambda y: y**3 * np.exp(-y) / (y*y + 6),
                     threshold, np.inf)[0] / equal_ratio

# Momentum-conserving electron-electron relaxation model for one isotropic band.
# Its lower bound does not cover momentum exchange between ellipsoidal valleys.
tau_equal = x**1.5 / (x**2 + 6)
ee_lower = 1 / average(1 / tau_equal) / average(x**-0.5)
assert abs(ee_lower - 9 * pi / 128) < 1e-8
previous = equal_ratio * (1 + 1e-9)
for collision_rate in [0, 0.1, 1, 10, 100, 1e3, 1e5]:
    I = average(1 / (1 / tau_equal + collision_rate))
    drift = I / (1 - collision_rate * I) / average(x**-0.5)
    assert ee_lower * (1 - 1e-6) < drift < previous
    previous = drift
assert abs(previous / ee_lower - 1) < 0.02

# Printed results.
X = np.sqrt(6)
Si, Ci = sici(X)
print(f"X at equal component mobilities = {X:.6f}")
print(f"Ci(X) = {Ci:.6f}; Si(X) = {Si:.6f}")
print(f"cos X = {np.cos(X):.6f}; sin X = {np.sin(X):.6f}")
print(f"G(X) = {(1-equal_ratio)/6:.6f}")
print(f"mu/mu_L = {equal_ratio:.6f}")
print(f"mu/mu_Matthiessen = {2*equal_ratio:.6f}")
print(f"true mobility relative to rule = {100*(2*equal_ratio-1):.2f} %")
print(f"rule's overestimate = {100*(0.5/equal_ratio-1):.2f} %")
for r in [0.01, 0.1, 1, 10, 100]:
    print(f"mu_L/mu_I={r:g}: mu/mu_Matthiessen={rule_ratio(r):.5f}")
print(f"largest deviation at mu_L/mu_I = {r_worst:.4f}")
print(f"smallest mu/mu_Matthiessen = {extremum.fun:.6f}")
print(f"temperature = {T:.0f} K; kT = {kT/const.e*1e3:.3f} meV")
print(f"model mass = {mass/const.m_e:.2f} m0; eps_r = {eps_rel:.0f}")
print(f"input mu_L = {mu_L*1e4:.0f} cm2/Vs")
print(f"A = {A_time*1e12:.4f} ps; B = {B_time*1e12:.4f} ps")
print(f"ionized donors for equality = {N_ion*1e-6:.4e} cm^-3")
print(f"Debye length = {debye_length(N_ion)*1e9:.3f} nm")
print(f"effective Bohr radius = {bohr*1e9:.3f} nm")
b3 = 4 * wave_number(3.0)**2 * debye_length(N_ion)**2
print(f"at x=3: b = {b3:.3f}; L(b) = {coulomb_log(b3):.4f}")
print(f"mu_I = {mu_I*1e4:.1f} cm2/Vs")
print(f"combined mu = {mu*1e4:.1f} cm2/Vs")
print(f"Matthiessen mu = {mu_rule*1e4:.1f} cm2/Vs")
print(f"running log: mu_I = {mu_I_full*1e4:.1f} cm2/Vs")
print(f"running log: mu = {mu_full*1e4:.1f} cm2/Vs")
full_rule = mu_full / matthiessen(mu_L, mu_I_full)
print(f"running log: mu/mu_Matthiessen = {full_rule:.4f}")
print(f"valley masses = {mass_long/const.m_e:.2f}, "
      f"{mass_trans/const.m_e:.2f} m0; valleys = {valleys}")
print(f"anisotropic valleys, lower bound: mu_I = {mu_I_valley*1e4:.1f} cm2/Vs")
print(f"anisotropic valleys, lower bound: mu = {mu_valley*1e4:.1f} cm2/Vs")
valley_rule = mu_valley / matthiessen(mu_L, mu_I_valley)
print(f"anisotropic valleys, from these bounds: mu/mu_Matthiessen = {valley_rule:.4f}")
for energy_x, ka, ratio in born_check:
    print(f"x={energy_x:.0f}: k*a={ka:.3f}; sigma/Born={ratio:.4f}")
print(f"N_c = {N_c*1e-6:.4e} cm^-3; n/N_c = {N_ion/N_c:.5f}")
print(f"Fermi statistics change mu by {100*(mu_fermi/mu-1):.3f} %")
print(f"donor level depth = {donor_energy/const.e*1e3:.1f} meV")
print(f"neutral donors = {N_neutral*1e-6:.4e} cm^-3")
print(f"total donors = {(N_ion+N_neutral)*1e-6:.4e} cm^-3")
print(f"ionized fraction = {N_ion/(N_ion+N_neutral):.4f}")
print(f"s-wave neutral limit changes mu by {100*(mu_neutral/mu-1):.2f} %")
print(f"optical quantum = {optical_energy/const.e*1e3:.1f} meV; "
      f"threshold x = {threshold:.3f}")
print(f"mobility share above threshold = {100*optical_share:.2f} %")
print(f"one-band electron-electron lower bound mu/mu_L = {ee_lower:.6f}")
print(f"one-band electron-electron lower bound mu = {ee_lower*mu_L*1e4:.1f} cm2/Vs")
print("success")
```

It prints:

```
X at equal component mobilities = 2.449490
Ci(X) = 0.301907; Si(X) = 1.765896
cos X = -0.769906; sin X = 0.638158
G(X) = 0.107936
mu/mu_L = 0.352386
mu/mu_Matthiessen = 0.704772
true mobility relative to rule = -29.52 %
rule's overestimate = 41.89 %
mu_L/mu_I=0.01: mu/mu_Matthiessen=0.94086
mu_L/mu_I=0.1: mu/mu_Matthiessen=0.80354
mu_L/mu_I=1: mu/mu_Matthiessen=0.70477
mu_L/mu_I=10: mu/mu_Matthiessen=0.86480
mu_L/mu_I=100: mu/mu_Matthiessen=0.97845
largest deviation at mu_L/mu_I = 0.7665
smallest mu/mu_Matthiessen = 0.702385
temperature = 77 K; kT = 6.635 meV
model mass = 0.12 m0; eps_r = 16
input mu_L = 35000 cm2/Vs
A = 3.1744 ps; B = 0.5291 ps
ionized donors for equality = 1.2352e+16 cm^-3
Debye length = 21.794 nm
effective Bohr radius = 7.056 nm
at x=3: b = 119.119; L(b) = 3.7968
mu_I = 35000.0 cm2/Vs
combined mu = 12333.5 cm2/Vs
Matthiessen mu = 17500.0 cm2/Vs
running log: mu_I = 34281.6 cm2/Vs
running log: mu = 13109.1 cm2/Vs
running log: mu/mu_Matthiessen = 0.7569
valley masses = 1.60, 0.08 m0; valleys = 4
anisotropic valleys, lower bound: mu_I = 30794.1 cm2/Vs
anisotropic valleys, lower bound: mu = 11570.7 cm2/Vs
anisotropic valleys, from these bounds: mu/mu_Matthiessen = 0.7063
x=2: k*a=1.443; sigma/Born=0.9965
x=3: k*a=1.767; sigma/Born=1.0062
N_c = 1.3208e+18 cm^-3; n/N_c = 0.00935
Fermi statistics change mu by 0.122 %
donor level depth = 12.0 meV
neutral donors = 1.4096e+15 cm^-3
total donors = 1.3762e+16 cm^-3
ionized fraction = 0.8976
s-wave neutral limit changes mu by -6.37 %
optical quantum = 37.0 meV; threshold x = 5.576
mobility share above threshold = 6.20 %
one-band electron-electron lower bound mu/mu_L = 0.220893
one-band electron-electron lower bound mu = 7731.3 cm2/Vs
success
```
